**Image-screening shift of a core level in SiO2 near silicon**

The program tests $L=C(\epsilon_{Si}-\epsilon_{ox})/[4\epsilon_{ox}d(\epsilon_{Si}+\epsilon_{ox})]$, the reduction in core-level binding energy relative to deep oxide. Here $C=e^2/(4\pi\varepsilon_0)$, $d$ is the distance of the hole from the interface, and $\epsilon_{ox}$ and $\epsilon_{Si}$ are the electronic permittivities of oxide and silicon. It asserts that the formula agrees with the work done against the explicit interface charge and with a finite-volume Poisson solution that uses no images. The same solver tests the formulas for a film with a vacuum surface and for silicon with Debye screening. Further assertions cover the energy of a spherical hole, the energy and weight of the lowest line and the mean energy of a suddenly displaced oscillator, and the mesh convergence of the short-range screening estimate. For $d=0.5$ nm the output gives, after rounding, 0.24 eV in the local model and 0.20 eV with wavevector-dependent silicon screening. A vacuum surface at 2 nm changes the local value to 0.23 eV.

## Check in Python

```python
"""Image-screening shift of a core level in SiO2 near a silicon interface.

Result under test: a core hole +e at distance d inside the oxide has its
binding energy lowered, relative to deep oxide, by
    L = C * (eps_si - eps_ox) / (4 * eps_ox * d * (eps_si + eps_ox)),
where C = e^2/(4 pi eps0) in eV nm, and eps_ox, eps_si are the electronic
relative permittivities. Lengths are in nm, wavenumbers in 1/nm, energies
in eV. Positive L means lower binding energy. The oxide occupies z > 0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded

C = const.e / (4 * np.pi * const.epsilon_0) * 1e9
A0 = const.physical_constants["Bohr radius"][0] * 1e9
EPS_OX, EPS_SI, EPS_OX_STATIC = 2.1, 11.7, 3.9
D = 0.5
FILM = 2.0


def image_lowering(d, eps_ox=EPS_OX, eps_si=EPS_SI):
    return C * (eps_si - eps_ox) / (4 * eps_ox * d * (eps_si + eps_ox))


def work_from_interface_charge(d):
    """Work to remove the hole, from the interface charge and its force."""
    def force(z):
        def ring(rho):
            s3 = (rho**2 + z**2) ** 1.5
            source_field = -C * z / (EPS_OX * s3)
            # sigma/(2 eps0) from eps_ox*(E+x) = eps_si*(E-x)
            x = source_field * (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)
            return rho * x * z / s3
        return quad(ring, 0, np.inf, epsabs=1e-11)[0]
    # z = d/u maps the path from d to infinity onto 0 < u < 1
    return -quad(lambda u: force(d / u) * d / u**2, 0, 1, epsabs=1e-8)[0]


def poisson_lowering(d, thickness, eps_top, k_debye=0.0):
    """Finite-volume solution for each in-plane wavenumber; no images."""
    h, margin = 0.005, 1.0
    cells = int(round((thickness + 2 * margin) / h))
    mid = -margin + h * (np.arange(cells) + 0.5)
    layered = np.where(mid < 0, EPS_SI,
                       np.where(mid < thickness, EPS_OX, eps_top))
    uniform = np.full(cells, EPS_OX)
    site = int(round((d + margin) / h))

    def potential(k, eps, kd):
        mass = eps * (k**2 + kd**2 * (mid < 0))
        diagonal = np.zeros(cells + 1)
        diagonal[:-1] += eps / h + h * mass / 2
        diagonal[1:] += eps / h + h * mass / 2
        diagonal[0] += eps[0] * np.hypot(k, kd)   # decaying outside
        diagonal[-1] += eps[-1] * k
        band = np.zeros((2, cells + 1))
        band[0, 1:] = -eps / h
        band[1] = diagonal
        source = np.zeros(cells + 1)
        source[site] = 2.0
        return solveh_banded(band, source)[site]

    x, w = np.polynomial.legendre.leggauss(60)
    ks, ws = 15 * (x + 1), 15 * w
    total = sum(wk * k * (potential(k, layered, k_debye)
                          - potential(k, uniform, 0.0))
                for k, wk in zip(ks, ws))
    return -C / 2 * total


def film_lowering(d, thickness=None, eps_surface=lambda k: EPS_SI):
    """Reflection formula; thickness None means infinitely thick oxide."""
    def integrand(k):
        es = eps_surface(k)
        r1 = (EPS_OX - es) / (EPS_OX + es)
        if thickness is None:
            return r1 * np.exp(-2 * k * d)
        r2 = (EPS_OX - 1) / (EPS_OX + 1)
        rr = r1 * r2 * np.exp(-2 * k * thickness)
        top = r1 * np.exp(-2 * k * d)
        top += r2 * np.exp(-2 * k * (thickness - d)) + 2 * rr
        return top / (1 - rr)
    parts = [quad(integrand, a, b, limit=200, epsabs=1e-8)[0]
             for a, b in ((0, 1), (1, 40))]
    return -C / (2 * EPS_OX) * sum(parts)


def specular_surface_eps(k, eps_of_q, nodes=400):
    x, w = GAUSS[nodes]
    theta = np.pi / 4 * (x + 1)
    return 1 / (0.5 * np.sum(w / eps_of_q(k / np.cos(theta))))


GAUSS = {n: np.polynomial.legendre.leggauss(n) for n in (200, 400)}

# Silicon eps(q): long-wave, Thomas-Fermi and free-electron interpolation
LATTICE = 0.5431
density_au = 32 / (LATTICE / A0) ** 3
k_fermi = (3 * np.pi**2 * density_au) ** (1 / 3)
q_tf = np.sqrt(4 * k_fermi / np.pi)
plasma_au = np.sqrt(4 * np.pi * density_au)


def silicon_eps(q):
    qa = q * A0
    s = 1 / (EPS_SI - 1) + (qa / q_tf) ** 2 + qa**4 / (4 * plasma_au**2)
    return 1 + 1 / s


def oscillator(quantum, relaxation, size=100):
    """Spectrum when a suddenly created hole displaces one oscillator."""
    g = np.sqrt(relaxation * quantum)
    coupling = g * (np.diag(np.sqrt(np.arange(1, size)), 1)
                    + np.diag(np.sqrt(np.arange(1, size)), -1))
    energy, vec = np.linalg.eigh(np.diag(quantum * np.arange(size))
                                 + coupling)
    weight = vec[0] ** 2
    mean = weight @ energy
    width = np.sqrt(weight @ (energy - mean) ** 2)
    interaction = vec[:, 0] @ coupling @ vec[:, 0]
    return energy[0], weight[0], mean, width, interaction


# Image formula against mechanical work and a direct Poisson solution
shift = image_lowering(D)
work = work_from_interface_charge(D)
direct = poisson_lowering(D, FILM, EPS_OX)
assert abs(work / shift - 1) < 1e-5
assert abs(direct / shift - 1) < 1e-3   # finite mesh
assert abs(shift - 0.24) < 0.005

# Oxide film with a vacuum surface
film = film_lowering(D, FILM)
film_direct = poisson_lowering(D, FILM, 1.0)
assert abs(film_direct / film - 1) < 1e-3

# Debye medium: surface permittivity, specular integral, direct solution
kd_test = 1.0


def debye_surface(k, kd=kd_test):
    return EPS_SI * np.sqrt(1 + (kd / k) ** 2)


for k_test in (0.3, 1.0, 5.0):
    specular = specular_surface_eps(
        k_test, lambda q: EPS_SI * (1 + (kd_test / q) ** 2))
    assert abs(specular / debye_surface(k_test) - 1) < 1e-8
debye_formula = film_lowering(D, None, debye_surface)
debye_direct = poisson_lowering(D, FILM, EPS_OX, kd_test)
assert abs(debye_direct / debye_formula - 1) < 1e-3

# A spherical shell of charge and its mirror image, averaged pairwise
radius = 0.15
mu, wmu = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(12) / 12
m, p = np.meshgrid(mu, phi, indexing="ij")
sine = np.sqrt(1 - m**2)
shell = radius * np.stack([sine * np.cos(p), sine * np.sin(p), m],
                          axis=-1).reshape(-1, 3)
shell_weight = np.repeat(wmu / 2, 12) / 12
real_points = shell + [0, 0, D]
mirror_points = real_points * [1, 1, -1]
distance = np.linalg.norm(real_points[:, None] - mirror_points[None], axis=2)
inverse_mean = shell_weight @ (1 / distance) @ shell_weight
assert abs(inverse_mean * 2 * D - 1) < 1e-8

# Electronic line and phonon band
electronic_quantum, phonon_quantum = 10.0, 0.14
lattice_relaxation = C / (2 * radius) * (1 / EPS_OX - 1 / EPS_OX_STATIC)
el = oscillator(electronic_quantum, shift)
ph = oscillator(phonon_quantum, lattice_relaxation)
for result, quantum, relax in ((el, electronic_quantum, shift),
                               (ph, phonon_quantum, lattice_relaxation)):
    assert abs(result[0] + relax) < 1e-7
    assert abs(result[1] - np.exp(-relax / quantum)) < 1e-7
    assert abs(result[2]) < 1e-7
    assert abs(result[4] + 2 * relax) < 1e-6

# Short-range silicon screening and its mesh convergence
nonlocal_shift = film_lowering(
    D, None, lambda k: specular_surface_eps(k, silicon_eps))
nonlocal_coarse = film_lowering(
    D, None, lambda k: specular_surface_eps(k, silicon_eps, 200))
nonlocal_far = film_lowering(
    2.0, None, lambda k: specular_surface_eps(k, silicon_eps))
mesh_shift = abs(nonlocal_shift - nonlocal_coarse)
assert mesh_shift < 1e-4
loss_near = 1 - nonlocal_shift / shift
loss_far = 1 - nonlocal_far / image_lowering(2.0)
assert 0 < loss_far < loss_near
nonlocal_film = film_lowering(
    D, FILM, lambda k: specular_surface_eps(k, silicon_eps))

# Free carriers, allowed their full static response
temperature, doping_cm3 = 300.0, 1e16
debye_length = 1e9 * np.sqrt(const.epsilon_0 * EPS_SI * const.k * temperature
                             / (doping_cm3 * 1e6 * const.e**2))
carrier_shift = film_lowering(
    D, None, lambda k: debye_surface(k, 1 / debye_length))
oxide_field = 1.0                       # MV/cm
field_energy = oxide_field * 0.1 * D    # 1 MV/cm = 0.1 V/nm
static_shift = image_lowering(D, EPS_OX_STATIC)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Coulomb constant e^2/(4 pi eps0)", C, "eV nm", 5)
show("Oxide electronic permittivity", EPS_OX, "", 1)
show("Silicon permittivity", EPS_SI, "", 1)
show("Distance from interface", D, "nm", 2)
show("Reflection factor beta", (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX))
show("Hole-image interaction, magnitude", 2 * shift, "eV")
show("Binding-energy reduction, formula", shift, "eV")
show("Same, work against interface charge", work, "eV")
show("Same, direct Poisson solution", direct, "eV")
for other in (0.4, 0.6, 1.0, 2.0):
    show(f"Reduction at d = {other} nm", image_lowering(other), "eV")
show("Oxide film thickness", FILM, "nm", 1)
show("Film with vacuum surface, d = 0.5 nm", film, "eV")
show("Same, direct Poisson solution", film_direct, "eV")
show("Film, d = 1.0 nm", film_lowering(1.0, FILM), "eV")
show("Film, d = 1.5 nm", film_lowering(1.5, FILM), "eV")
show("Film, 0.5 nm minus 1.5 nm", film - film_lowering(1.5, FILM), "eV")
show("Silicon lattice constant", LATTICE, "nm")
show("Silicon Thomas-Fermi wavenumber", q_tf / A0, "1/nm", 2)
show("Silicon model eps at q = 1/nm", silicon_eps(1.0), "", 2)
show("Silicon model eps at q = 10/nm", silicon_eps(10.0), "", 2)
show("Surface eps at k = 1/nm", specular_surface_eps(1.0, silicon_eps), "", 2)
show("Reduction with short-range screening", nonlocal_shift, "eV")
print(f"Its angular mesh shift, 200 to 400 nodes: {mesh_shift:.1e} eV")
show("Fraction lost at 0.5 nm", 100 * loss_near, "%", 1)
show("Fraction lost at 2 nm", 100 * loss_far, "%", 1)
show("Short-range screening and 2 nm film", nonlocal_film, "eV")
print(f"Doping: {doping_cm3:.0e} cm^-3; temperature: {temperature:.0f} K")
show("Debye length", debye_length, "nm", 1)
show("Reduction with static free carriers", carrier_shift, "eV")
show("Oxide field", oxide_field, "MV/cm", 1)
show("Initial-state energy change over 0.5 nm", field_energy, "eV", 3)
show("Static oxide permittivity", EPS_OX_STATIC, "", 1)
show("Image energy with static oxide value", static_shift, "eV")
show("Electronic mode energy, rough", electronic_quantum, "eV", 1)
show("Weight of lowest electronic line", el[1])
show("Phonon energy, rough", phonon_quantum, "eV", 2)
show("Hole radius for lattice estimate", radius, "nm", 2)
show("Bulk lattice relaxation", lattice_relaxation, "eV", 2)
show("Mean number of phonons", lattice_relaxation / phonon_quantum, "", 1)
print(f"Weight of zero-phonon line: {ph[1]:.1e}")
show("Phonon band standard deviation", ph[3], "eV", 2)
print("OK")
```

Printed output:

```
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
Oxide electronic permittivity: 2.1
Silicon permittivity: 11.7
Distance from interface: 0.50 nm
Reflection factor beta: 0.6957
Hole-image interaction, magnitude: 0.4770 eV
Binding-energy reduction, formula: 0.2385 eV
Same, work against interface charge: 0.2385 eV
Same, direct Poisson solution: 0.2385 eV
Reduction at d = 0.4 nm: 0.2981 eV
Reduction at d = 0.6 nm: 0.1988 eV
Reduction at d = 1.0 nm: 0.1193 eV
Reduction at d = 2.0 nm: 0.0596 eV
Oxide film thickness: 2.0 nm
Film with vacuum surface, d = 0.5 nm: 0.2291 eV
Same, direct Poisson solution: 0.2291 eV
Film, d = 1.0 nm: 0.0920 eV
Film, d = 1.5 nm: -0.0063 eV
Film, 0.5 nm minus 1.5 nm: 0.2354 eV
Silicon lattice constant: 0.5431 nm
Silicon Thomas-Fermi wavenumber: 20.86 1/nm
Silicon model eps at q = 1/nm: 11.44
Silicon model eps at q = 10/nm: 3.66
Surface eps at k = 1/nm: 7.45
Reduction with short-range screening: 0.1952 eV
Its angular mesh shift, 200 to 400 nodes: 2.1e-09 eV
Fraction lost at 0.5 nm: 18.2 %
Fraction lost at 2 nm: 5.1 %
Short-range screening and 2 nm film: 0.1846 eV
Doping: 1e+16 cm^-3; temperature: 300 K
Debye length: 40.9 nm
Reduction with static free carriers: 0.2407 eV
Oxide field: 1.0 MV/cm
Initial-state energy change over 0.5 nm: 0.050 eV
Static oxide permittivity: 3.9
Image energy with static oxide value: 0.0923 eV
Electronic mode energy, rough: 10.0 eV
Weight of lowest electronic line: 0.9764
Phonon energy, rough: 0.14 eV
Hole radius for lattice estimate: 0.15 nm
Bulk lattice relaxation: 1.05 eV
Mean number of phonons: 7.5
Weight of zero-phonon line: 5.3e-04
Phonon band standard deviation: 0.38 eV
OK
```
